**Resist edge roughness against exposure dose: formula and particle simulation**

The program tests the edge noise formula σ² = (V_photon + V_acid + V_quencher + V_dissolution)/u′², where u is the net acid density, u′ its slope at the edge, and each V the variance of u from one source. It asserts that the Bessel series for the mean acid profile agrees with direct convolution. It then compares the formula with a simulation that draws random particles and finds threshold crossings, within 8% for most cases, 12% for photon noise alone, and 10 to 15% when the resist is overdosed or quencher is added. With the mean acid image fixed, the formula falls from 0.687 nm at 30 mJ/cm² to 0.570 nm at 3000 mJ/cm², close to the floor of 0.569 nm set by acid, quencher and dissolution. Formula and simulation both spread each acid and quencher as a smooth cloud; a real particle follows one random path, which would raise this floor by roughly half. In an unchanged resist the edge moves and the mean line vanishes at 76 mJ/cm². When quencher is added to hold the line size, the formula gives a minimum roughness of 0.593 nm at 71 mJ/cm² and then a rise. The last lines of the output size effects that the model leaves out, among them absorption through the depth and microscope noise.

## Program and output

```python
"""
Does more exposure dose remove resist edge roughness?

Result under test: the one-sigma edge position noise is
    sigma_x^2 = (V_photon + V_acid + V_quencher + V_dissolution) / slope^2,
where each V is a variance of the net acid density u and slope = |du/dx|.
If the mean acid image is held fixed, only V_photon falls as 1/dose.
With a fixed resist the edge moves instead; with quencher added to hold the
line size, the roughness has a minimum and then rises with dose.

Symbols: pag, quencher = loadings (1/nm^3); area_per_photon = conversion area c
(nm^2), so the exposure is E = c * absorbed photons per nm^2 and a generator
converts with probability 1 - exp(-E); kappa = deprotection volume (nm^3), with
deprotected fraction m = 1 - exp(-kappa*u) and the edge at m = 1/2.
theta = k*x is the edge phase, 0 at the bright centre, pi at the dark centre.
The simulation draws random particle numbers and finds threshold crossings; it
does not use the variance formulas. Like them, it spreads each acid and quencher
as a smooth cloud; the random paths of real particles would raise the floor.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import iv

rng = np.random.default_rng(12345)

# ---------- inputs: round, roughly typical values ----------
WAVELENGTH = 13.5        # nm
PITCH = 32.0             # nm
THICKNESS = 40.0         # nm
ABSORPTION = 0.005       # 1/nm
CONTRAST = 0.9           # image modulation M
DOSE0 = 30.0             # mJ/cm2, open field
EXPOSURE0 = 0.4          # E at the edge at DOSE0
PAG0 = 0.20              # 1/nm3
QUENCHER0 = 0.03         # 1/nm3
SITES = 3.0              # protecting groups, 1/nm3
CHAIN_VOLUME = 10.0      # nm3
CHAIN_SPREAD = 0.15      # threshold spread of one chain, in units of m
SIG_E, SIG_A, SIG_D = 2.0, 4.0, 1.5   # nm: electrons, acid, dissolution
YIELD_SPREAD = 0.4       # relative spread of electron yield per photon
SEM_NOISE = 0.4          # nm, microscope edge noise

K = 2 * np.pi / PITCH
VAR_LATE = SIG_A**2 + SIG_D**2
VAR_ALL = VAR_LATE + SIG_E**2
AREA_PHOTON = 4 * np.pi * VAR_ALL
AREA_ACID = 4 * np.pi * VAR_LATE
AREA_DISS = 4 * np.pi * SIG_D**2
PHOTON_ENERGY = const.h * const.c / (WAVELENGTH * 1e-9)   # J
ABSORBED = 1 - np.exp(-ABSORPTION * THICKNESS)
ALL = ("photon", "acid", "quencher", "dissolution")


def absorbed_photons(dose):
    """Absorbed photons per nm2 where the image has half its open-field value."""
    joule_per_nm2 = dose * 1e-3 / 1e14
    return 0.5 * joule_per_nm2 / PHOTON_ENERGY * ABSORBED


def acid_profile(exposure, theta=np.pi / 2):
    """Spread converted fraction and its x-derivative (Bessel series)."""
    z = exposure * CONTRAST * np.exp(-K**2 * SIG_E**2 / 2)
    n = np.arange(1, 16)
    coef = 2 * (-1.0)**n * iv(n, z) * np.exp(-(n * K)**2 * VAR_LATE / 2)
    fraction = 1 - np.exp(-exposure) * (iv(0, z) + np.sum(coef * np.cos(n * theta)))
    slope = np.exp(-exposure) * np.sum(coef * n * K * np.sin(n * theta))
    return fraction, slope


def budget(dose, area_per_photon, pag, quencher, kappa, theta=np.pi / 2):
    """Edge noise in nm from each source, linear theory."""
    photons = absorbed_photons(dose)
    h, dh = acid_profile(area_per_photon * photons, theta)
    local = photons * (1 + CONTRAST * np.exp(-K**2 * VAR_ALL / 4) * np.cos(theta))
    variance = {
        "photon": (pag * (1 - h) * area_per_photon)**2 * local / AREA_PHOTON,
        "acid": pag * h / (AREA_ACID * THICKNESS),
        "quencher": quencher / (AREA_ACID * THICKNESS),
        "dissolution": (0.25 / SITES + CHAIN_SPREAD**2 * CHAIN_VOLUME)
        / (AREA_DISS * THICKNESS) / (kappa / 2)**2}
    return {name: np.sqrt(v) / abs(pag * dh) for name, v in variance.items()}


def total(parts, names=ALL):
    return np.sqrt(sum(parts[name]**2 for name in names))


# ---------- particle simulation on a periodic 1 nm grid ----------
NX, NY, PERIOD = 256, 1024, int(PITCH)
qx = 2 * np.pi * np.fft.fftfreq(NX)[:, None]
qy = 2 * np.pi * np.fft.rfftfreq(NY)[None, :]
Q2 = qx**2 + qy**2


def spread(field, sigma):
    return np.fft.irfft2(np.fft.rfft2(field) * np.exp(-sigma**2 * Q2 / 2), s=(NX, NY))


def simulate(dose, area_per_photon, pag, quencher, kappa, noises=ALL,
             yield_spread=0.0, repeats=3):
    """Standard deviation and mean of edge distance from the bright centre, nm."""
    image = 1 + CONTRAST * np.cos(K * np.arange(NX))[:, None]
    positions, found, tried = [], 0, 0
    for _ in range(repeats):
        photons = absorbed_photons(dose) * image * np.ones((1, NY))
        if "photon" in noises:
            photons = rng.poisson(photons).astype(float)
            if yield_spread > 0:
                photons = rng.standard_gamma(photons / yield_spread**2) * yield_spread**2
        exposure = np.maximum(area_per_photon * spread(photons, SIG_E), 0)
        acids = pag * THICKNESS * (1 - np.exp(-exposure))
        if "acid" in noises:
            acids = rng.poisson(acids)
        bases = np.full((NX, NY), quencher * THICKNESS)
        if "quencher" in noises:
            bases = rng.poisson(bases)
        net = np.maximum(spread(acids - bases, SIG_A) / THICKNESS, 0)
        soluble = 1 - np.exp(-kappa * net)
        if "dissolution" in noises:
            sites = int(round(SITES * THICKNESS))
            soluble = rng.binomial(sites, soluble) / sites
            chain_sd = CHAIN_SPREAD * np.sqrt(CHAIN_VOLUME / THICKNESS)
            soluble = soluble - chain_sd * rng.standard_normal((NX, NY))
        field = spread(soluble, SIG_D) - 0.5
        for side in (field, np.roll(field[::-1], 1, axis=0)):
            seg = side.reshape(NX // PERIOD, PERIOD, NY)[:, :PERIOD // 2 + 1]
            first = (seg < 0).argmax(axis=1)
            good = first > 0
            j = np.maximum(first, 1)[:, None]
            high = np.take_along_axis(seg, j - 1, axis=1)[:, 0]
            low = np.take_along_axis(seg, j, axis=1)[:, 0]
            x = j[:, 0][good] - 1 + high[good] / (high[good] - low[good])
            positions.append(x)
            found += good.sum()
            tried += good.size
    assert found > 0.999 * tried      # edges exist almost everywhere
    x = np.concatenate(positions)
    return x.std(), x.mean()


def close(measured, predicted, tolerance, label):
    assert abs(measured / predicted - 1) < tolerance, (label, measured, predicted)


# ---------- test: averaging area of a Gaussian ----------
for s in (SIG_D, np.sqrt(VAR_ALL)):
    one_axis = quad(lambda t: (np.exp(-t**2 / (2 * s**2)) / (s * np.sqrt(2 * np.pi)))**2,
                    -12 * s, 12 * s)[0]
    close(1 / one_axis**2, 4 * np.pi * s**2, 1e-6, "averaging area")

# ---------- test: Bessel profile against direct convolution ----------
t = np.linspace(-40, 40, 1601)
dt = t[1] - t[0]


def gauss(var):
    return np.exp(-t**2 / (2 * var)) / np.sqrt(2 * np.pi * var) * dt


def direct_fraction(exposure, x):
    points = x - t
    image = 1 + CONTRAST * np.cos(K * (points[:, None] - t[None, :]))
    return np.sum(gauss(VAR_LATE) * (1 - np.exp(-exposure * (image @ gauss(SIG_E**2)))))


for exposure, x in ((0.4, 8.0), (2.4, 8.0), (0.52, 10.0)):
    h, dh = acid_profile(exposure, K * x)
    close(direct_fraction(exposure, x), h, 1e-6, "profile")
    numeric = (direct_fraction(exposure, x + 0.01) - direct_fraction(exposure, x - 0.01)) / 0.02
    close(numeric, dh, 1e-4, "slope")

# ---------- reference resist ----------
N0 = absorbed_photons(DOSE0)
C0 = EXPOSURE0 / N0
H0, DH0 = acid_profile(EXPOSURE0)
NET0 = PAG0 * H0 - QUENCHER0
KAPPA0 = np.log(2) / NET0
resist = (PAG0, QUENCHER0, KAPPA0)
ref = budget(DOSE0, C0, *resist)
FLOOR_NAMES = ("acid", "quencher", "dissolution")
floor = total(ref, FLOOR_NAMES)

# each source alone; the photon formula assumes locally uniform exposure,
# a several-percent approximation over the averaging area
alone = {name: simulate(DOSE0, C0, *resist, noises=(name,))[0] for name in ALL}
for name in ALL:
    close(alone[name], ref[name], 0.12 if name == "photon" else 0.08, name)

# ---------- case A: same mean acid image, less sensitive generator ----------
case_a = {}
for dose in (30.0, 120.0, 3000.0):
    c = C0 * DOSE0 / dose
    case_a[dose] = (total(budget(dose, c, *resist)), simulate(dose, c, *resist)[0])
    close(case_a[dose][1], case_a[dose][0], 0.08, "case A")
photon_120 = simulate(120.0, C0 / 4, *resist, noises=("photon",))[0]
close(alone["photon"] / photon_120, 2.0, 0.06, "photon part falls as 1/sqrt(dose)")
close(case_a[3000.0][1], floor, 0.08, "floor")
assert case_a[120.0][1] > 1.5 * case_a[30.0][1] / 2   # far from halving
dose_ten_percent = DOSE0 * 9 * ref["photon"]**2 / floor**2

# doubled generator and quencher loading at very high dose
loaded = (2 * PAG0, 2 * QUENCHER0, KAPPA0 / 2)
load_theory = budget(3000.0, C0 / 100, *loaded)
load_sim = simulate(3000.0, C0 / 100, *loaded)[0]
close(load_sim, total(load_theory), 0.08, "doubled loading")
close(load_theory["dissolution"], ref["dissolution"], 1e-9, "dissolution part unchanged")

# ---------- case B: same resist, more dose ----------


def edge_angle(ratio):
    return brentq(lambda a: acid_profile(EXPOSURE0 * ratio, a)[0] - H0, 1e-6, np.pi - 1e-6)


def line_width(ratio):
    return 2 * (np.pi - edge_angle(ratio)) / K


over = 1.3
over_theory = total(budget(over * DOSE0, C0, *resist, theta=edge_angle(over)))
over_sim, over_mean = simulate(over * DOSE0, C0, *resist)
close(over_sim, over_theory, 0.10, "overdose")
# dissolution averaging of the curved profile moves each edge by about 0.2 nm
assert abs(over_mean - edge_angle(over) / K) < 0.5
loss_ratio = brentq(lambda r: acid_profile(EXPOSURE0 * r, np.pi)[0] - H0, 1.0, 8.0)
ratios = np.linspace(1.0, 0.995 * loss_ratio, 300)
curve = [total(budget(r * DOSE0, C0, *resist, theta=edge_angle(r))) for r in ratios]
best_b = int(np.argmin(curve))
assert 0 < best_b < len(ratios) - 1

# ---------- case C: quencher added to hold the line size ----------


def quencher_needed(dose):
    return PAG0 * acid_profile(EXPOSURE0 * dose / DOSE0)[0] - NET0


def rough_c(dose):
    return total(budget(dose, C0, PAG0, quencher_needed(dose), KAPPA0))


best_c = minimize_scalar(rough_c, bounds=(DOSE0, 300.0), method="bounded")
case_c = {}
for dose, tolerance in ((75.0, 0.12), (180.0, 0.15)):
    case_c[dose] = (rough_c(dose),
                    simulate(dose, C0, PAG0, quencher_needed(dose), KAPPA0)[0])
    close(case_c[dose][1], case_c[dose][0], tolerance, "case C")
assert case_c[75.0][1] < case_a[30.0][1]
assert case_c[75.0][1] < case_c[180.0][1]

# ---------- neglected effects ----------
wide_yield = simulate(DOSE0, C0, *resist, noises=("photon",), yield_spread=1.0)[0]
close(wide_yield / alone["photon"], np.sqrt(2), 0.06, "random electron yield")
with_yield = np.sqrt(floor**2 + ref["photon"]**2 * (1 + YIELD_SPREAD**2))
half_depth = ABSORPTION * THICKNESS / 2
depth_shift = (edge_angle(np.exp(-half_depth)) - edge_angle(np.exp(half_depth))) / K
local_var = (PAG0 * H0 + QUENCHER0) / (4 * np.pi * SIG_A**2)**1.5
mean_m = 1 - 0.5 * np.exp(KAPPA0**2 * local_var / 2)
local_shift = (mean_m - 0.5) / (KAPPA0 / 2 * PAG0 * abs(DH0))
margin = NET0 / np.sqrt(local_var)

# ---------- output ----------
print(f"photon energy: {PHOTON_ENERGY / const.e:.1f} eV")
print(f"pitch, film thickness: {PITCH:.0f}, {THICKNESS:.0f} nm")
print(f"absorption: {ABSORPTION * 1e3:.1f} 1/um; image contrast M: {CONTRAST}")
print(f"absorbed fraction: {ABSORBED:.3f}")
print(f"spreads electron, acid, dissolution: {SIG_E}, {SIG_A}, {SIG_D} nm")
print(f"generator, quencher loading: {PAG0:.2f}, {QUENCHER0:.2f} 1/nm3")
print(f"protecting groups: {SITES:.1f} 1/nm3")
print(f"chain volume: {CHAIN_VOLUME:.0f} nm3; chain threshold spread: {CHAIN_SPREAD}")
print(f"reference dose: {DOSE0:.0f} mJ/cm2; edge exposure E: {EXPOSURE0}")
print(f"absorbed photons at edge: {N0:.3f} 1/nm2")
print(f"conversion area per photon c: {C0:.4f} nm2")
print(f"acids per photon at low exposure: {PAG0 * THICKNESS * C0:.2f}")
print(f"averaging areas A1, A2, A3: {AREA_PHOTON:.1f}, {AREA_ACID:.1f}, {AREA_DISS:.1f} nm2")
print(f"photons in A1: {N0 * AREA_PHOTON:.0f}")
print(f"acids, quenchers in A2*T: {PAG0 * H0 * AREA_ACID * THICKNESS:.0f}, "
      f"{QUENCHER0 * AREA_ACID * THICKNESS:.0f}")
print(f"spread converted fraction at edge: {H0:.4f}")
print(f"net acid at edge: {NET0:.5f} 1/nm3; kappa: {KAPPA0:.2f} nm3")
print(f"net acid slope: {PAG0 * abs(DH0):.5f} 1/nm4")
print("EDGE NOISE BY SOURCE, 30 mJ/cm2 (one sigma)")
for name in ALL:
    print(f"  {name}: formula {ref[name]:.3f} nm, simulation {alone[name]:.3f} nm")
print(f"photon simulation/formula: {alone['photon'] / ref['photon']:.3f}")
print("CASE A: same mean acid image")
for dose, (theory, sim) in case_a.items():
    print(f"  {dose:.0f} mJ/cm2: formula {theory:.3f} nm, simulation {sim:.3f} nm")
print(f"photon part alone at 120 mJ/cm2, simulation: {photon_120:.3f} nm")
print(f"floor: {floor:.3f} nm (three sigma {3 * floor:.2f} nm)")
print(f"dose where photons give 10% of variance in the formula: {dose_ten_percent:.0f} mJ/cm2")
print(f"doubled loading, 3000 mJ/cm2: formula {total(load_theory):.3f} nm, "
      f"simulation {load_sim:.3f} nm")
print("CASE B: same resist, more dose")
print(f"  {over * DOSE0:.0f} mJ/cm2: formula {over_theory:.3f} nm, simulation {over_sim:.3f} nm")
print(f"  line width: {line_width(1.0):.2f} nm -> {line_width(over):.2f} nm")
print(f"  lowest formula value: {curve[best_b]:.3f} nm at {ratios[best_b] * DOSE0:.0f} mJ/cm2")
print(f"  line width there: {line_width(ratios[best_b]):.2f} nm")
print(f"  mean line vanishes at: {loss_ratio * DOSE0:.0f} mJ/cm2")
print("CASE C: quencher added to hold size")
for dose, (theory, sim) in case_c.items():
    print(f"  {dose:.0f} mJ/cm2, quencher {quencher_needed(dose):.3f} 1/nm3: "
          f"formula {theory:.3f} nm, simulation {sim:.3f} nm")
print(f"  minimum: {best_c.fun:.3f} nm at {best_c.x:.0f} mJ/cm2")
print("NEGLECTED EFFECTS at 30 mJ/cm2")
print(f"  top-to-bottom edge shift by absorption: {abs(depth_shift):.2f} nm")
print(f"  total with electron yield spread {YIELD_SPREAD}: {with_yield:.3f} nm")
print(f"  mean edge shift by local 3D acid noise: {local_shift:.3f} nm")
print(f"  net acid / its local 3D noise: {margin:.1f}")
print(f"  total with {SEM_NOISE} nm microscope noise: {np.hypot(total(ref), SEM_NOISE):.3f} nm")
print("all good")
```

Running it gives:

```
photon energy: 91.8 eV
pitch, film thickness: 32, 40 nm
absorption: 5.0 1/um; image contrast M: 0.9
absorbed fraction: 0.181
spreads electron, acid, dissolution: 2.0, 4.0, 1.5 nm
generator, quencher loading: 0.20, 0.03 1/nm3
protecting groups: 3.0 1/nm3
chain volume: 10 nm3; chain threshold spread: 0.15
reference dose: 30 mJ/cm2; edge exposure E: 0.4
absorbed photons at edge: 1.848 1/nm2
conversion area per photon c: 0.2165 nm2
acids per photon at low exposure: 1.73
averaging areas A1, A2, A3: 279.6, 229.3, 28.3 nm2
photons in A1: 517
acids, quenchers in A2*T: 579, 275
spread converted fraction at edge: 0.3155
net acid at edge: 0.03311 1/nm3; kappa: 20.94 nm3
net acid slope: 0.00625 1/nm4
EDGE NOISE BY SOURCE, 30 mJ/cm2 (one sigma)
  photon: formula 0.385 nm, simulation 0.359 nm
  acid: formula 0.420 nm, simulation 0.418 nm
  quencher: formula 0.289 nm, simulation 0.292 nm
  dissolution: formula 0.252 nm, simulation 0.250 nm
photon simulation/formula: 0.932
CASE A: same mean acid image
  30 mJ/cm2: formula 0.687 nm, simulation 0.684 nm
  120 mJ/cm2: formula 0.600 nm, simulation 0.595 nm
  3000 mJ/cm2: formula 0.570 nm, simulation 0.566 nm
photon part alone at 120 mJ/cm2, simulation: 0.183 nm
floor: 0.569 nm (three sigma 1.71 nm)
dose where photons give 10% of variance in the formula: 124 mJ/cm2
doubled loading, 3000 mJ/cm2: formula 0.442 nm, simulation 0.435 nm
CASE B: same resist, more dose
  39 mJ/cm2: formula 0.596 nm, simulation 0.580 nm
  line width: 16.00 nm -> 12.24 nm
  lowest formula value: 0.585 nm at 45 mJ/cm2
  line width there: 10.49 nm
  mean line vanishes at: 76 mJ/cm2
CASE C: quencher added to hold size
  75 mJ/cm2, quencher 0.083 1/nm3: formula 0.593 nm, simulation 0.573 nm
  180 mJ/cm2, quencher 0.132 1/nm3: formula 0.783 nm, simulation 0.795 nm
  minimum: 0.593 nm at 71 mJ/cm2
NEGLECTED EFFECTS at 30 mJ/cm2
  top-to-bottom edge shift by absorption: 1.58 nm
  total with electron yield spread 0.4: 0.704 nm
  mean edge shift by local 3D acid noise: -0.055 nm
  net acid / its local 3D noise: 5.8
  total with 0.4 nm microscope noise: 0.795 nm
all good
```
